# Random waveguide sidewalls with exponential correlation from filtered Fourier noise: a program that tests the result

```python
"""Random waveguide sidewalls with exponential autocorrelation.

Result under test: white Gaussian noise filtered in Fourier space by
sqrt(lam_m) has grid covariance (1/N) sum_m lam_m exp(2 pi i m n/N).
  periodic filter : lam = sigma^2 g tanh(L/2Lc), variance exactly sigma^2
  open-wall filter: lam = sigma^2 g [1-(-1)^m a^(N/2)], exactly exponential
                    covariance on the first N/2+1 points
  g = (1-a^2)/(1-2 a cos(theta)+a^2), a = exp(-d/Lc), theta = 2 pi m/N
sigma: rms height, Lc: correlation length, d: grid step, N: points, L = N d.
Lengths are in nm and spatial frequencies K in rad/nm unless labelled.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import erfc


def folded_gain(theta, a):
    return (1 - a**2) / (1 - 2 * a * np.cos(theta) + a**2)


def periodic_filter(N, d, Lc, sigma):
    a = np.exp(-d / Lc)
    theta = 2 * np.pi * np.arange(N) / N
    return sigma**2 * folded_gain(theta, a) * np.tanh(N * d / (2 * Lc))


def open_filter(N, d, Lc, sigma):
    a = np.exp(-d / Lc)
    m = np.arange(N)
    sign = 1 - 2 * (m % 2)
    gain = folded_gain(2 * np.pi * m / N, a)
    return sigma**2 * gain * (1 - sign * a**(N // 2))


def make_walls(lam, noise):
    N = noise.shape[-1]
    half = np.sqrt(lam[:N // 2 + 1])
    return np.fft.irfft(half * np.fft.rfft(noise, axis=-1), n=N, axis=-1)


def spectrum(K, Lc, sigma):
    return 2 * sigma**2 * Lc / (1 + (K * Lc)**2)


rng = np.random.default_rng(20240)
sigma, Lc, d, N, M = 2.0, 50.0, 5.0, 1024, 4000
L = N * d
a = np.exp(-d / Lc)
lam = periodic_filter(N, d, Lc, sigma)
print(f"rms height sigma = {sigma:.1f} nm")
print(f"correlation length Lc = {Lc:.1f} nm")
print(f"step d = {d:.1f} nm, points N = {N}, period L = {L:.0f} nm")
print(f"one-step correlation a = {a:.6f}")
print(f"filter lam at K=0: {lam[0]:.4f} nm^2")
print(f"filter lam at Nyquist: {lam[N//2]:.4f} nm^2")

# Radiation band of a guided mode in an SiO2-clad strip (rough values)
wavelength, n_eff, n_clad, height = 1550.0, 2.4, 1.44, 220.0
k0 = 2 * np.pi / wavelength
K_low, K_high, K_back = (n_eff - n_clad) * k0, (n_eff + n_clad) * k0, 2 * n_eff * k0
print(f"wavelength {wavelength:.0f} nm, n_eff {n_eff}, n_clad {n_clad}")
print(f"radiation band K = {1e3*K_low:.3f} to {1e3*K_high:.3f} rad/um")
print(f"backscatter K = {1e3*K_back:.3f} rad/um")

# Folded spectrum: explicit alias sum against the closed form
# (tolerance set by cutting the slowly converging sum at 20000 images)
images = np.arange(-20000, 20001)
for K in (K_low, K_high, K_back, np.pi / d):
    alias_sum = spectrum(K + 2 * np.pi * images / d, Lc, sigma).sum() / d
    assert abs(alias_sum / (sigma**2 * folded_gain(K * d, a)) - 1) < 3e-5
for name, K in (("band bottom", K_low), ("band top", K_high), ("backscatter", K_back)):
    ratio = sigma**2 * folded_gain(K * d, a) * d / spectrum(K, Lc, sigma)
    assert 0 < ratio - 1 < 0.003
    print(f"folded/continuous spectrum, {name}: {ratio:.5f}")

# Unfolded sampled spectrum: missing variance and distorted short lags
K_grid = 2 * np.pi * np.fft.fftfreq(N, d)
naive_cov = np.fft.ifft(spectrum(K_grid, Lc, sigma) / d).real
naive_fraction = naive_cov[0] / sigma**2
assert abs(naive_fraction - 2 / np.pi * np.arctan(np.pi * Lc / d)) < 1e-4
naive_length = -d / np.log(naive_cov[1] / naive_cov[0])
assert naive_length > 1.2 * Lc
print(f"unfolded filter: variance fraction {naive_fraction:.5f}")
print(f"unfolded, rescaled: long-wave spectrum x {1/naive_fraction:.5f}")
print(f"unfolded: Lc from one-step lag = {naive_length:.2f} nm")

# Short cell: covariance from the generator's impulse responses
Ns = 64
Ls = Ns * d
lam_s = periodic_filter(Ns, d, Lc, sigma)
G = make_walls(lam_s, np.eye(Ns))
cov_periodic = G.T @ G
lag = d * np.abs(np.subtract.outer(np.arange(Ns), np.arange(Ns)))
target = sigma**2 * np.exp(-lag / Lc)
cosh_law = sigma**2 * np.cosh((Ls / 2 - lag) / Lc) / np.cosh(Ls / (2 * Lc))
assert np.allclose(cov_periodic, cosh_law, atol=1e-11)
wrap_law = 2 * sigma**2 * np.sinh(lag / Lc) * np.exp(-Ls / Lc) / (1 + np.exp(-Ls / Lc))
assert np.allclose(cov_periodic - target, wrap_law, atol=1e-11)
raw_variance = folded_gain(2 * np.pi * np.arange(Ns) / Ns, a).mean()
image_sum = np.exp(-np.abs(np.arange(-50, 51)) * Ls / Lc).sum()
assert abs(raw_variance - image_sum) < 1e-12
H = make_walls(open_filter(Ns, d, Lc, sigma), np.eye(Ns))
cov_open = H.T @ H
keep = Ns // 2 + 1
open_error = np.abs(cov_open - target)[:keep, :keep].max() / sigma**2
assert open_error < 1e-12
assert abs(cov_open[0, keep + 5] - target[0, keep + 5]) > 0.01 * sigma**2
assert open_filter(Ns, d, Lc, sigma).min() > 0
print(f"short cell: N = {Ns}, L = {Ls:.0f} nm, L/Lc = {Ls/Lc:.2f}")
print(f"short cell variance/sigma^2 without tanh: {raw_variance:.6f}")
print(f"correlation at L/2, target: {target[0, Ns//2]/sigma**2:.5f}")
print(f"correlation at L/2, periodic: {cov_periodic[0, Ns//2]/sigma**2:.5f}")
print(f"correlation at L/2, open filter: {cov_open[0, Ns//2]/sigma**2:.5f}")
print(f"end-to-end correlation, target: {target[0, -1]/sigma**2:.5f}")
print(f"end-to-end correlation, periodic: {cov_periodic[0, -1]/sigma**2:.5f}")
print(f"open filter: points kept {keep}, error below 1e-12: {open_error < 1e-12}")

# The same wrap-around seen in a random ensemble
Ms = 60000
short = make_walls(lam_s, rng.standard_normal((Ms, Ns)))
half_seen = np.mean(short * np.roll(short, -Ns // 2, axis=1)) / sigma**2
theta_s = 2 * np.pi * np.arange(Ns) / Ns
half_se = np.sqrt(2 * np.sum((lam_s * np.cos(theta_s * Ns / 2))**2) / Ms) / Ns / sigma**2
assert abs(half_seen - cov_periodic[0, Ns // 2] / sigma**2) < 5 * half_se
assert half_seen - target[0, Ns // 2] / sigma**2 > 5 * half_se
end_seen = np.mean(short[:, 0] * short[:, -1]) / sigma**2
assert abs(end_seen - cov_periodic[0, -1] / sigma**2) < 5 * np.sqrt(2 / Ms)
print(f"{Ms} short walls: correlation at L/2 {half_seen:.4f} +- {half_se:.4f}")
print(f"{Ms} short walls: end-to-end correlation {end_seen:.4f}")
del short

# Guard length for the long cell
eps = 1e-3
guard = Lc * np.log(1 / eps)
cov_long = np.fft.ifft(lam).real
u = d * np.arange(N)
wrap_long = np.abs(cov_long - sigma**2 * np.exp(-u / Lc)) / sigma**2
kept_error = wrap_long[u <= L - guard].max()
assert 0.8 * eps < kept_error < eps and wrap_long.max() > 0.5
print(f"guard for error {eps:.0e}: {guard:.1f} nm, largest kept {kept_error:.2e}")

# Ensemble of long walls: variance, its scatter, and the mean-removal bias
walls = make_walls(lam, rng.standard_normal((M, N)))
wall_var = np.mean(walls**2, axis=1)
var_scatter = np.sqrt(2 * np.sum(lam**2)) / N
var_se = var_scatter / np.sqrt(M)
assert abs(wall_var.mean() - sigma**2) < 5 * var_se
assert abs(wall_var.std() / var_scatter - 1) < 0.08
assert abs(var_scatter / (sigma**2 * np.sqrt(2 * Lc / L)) - 1) < 0.01
mean_square = np.mean(walls.mean(axis=1)**2)
assert abs(mean_square / (lam[0] / N) - 1) < 5 * np.sqrt(2 / M)
print(f"{M} walls: variance {wall_var.mean():.4f} +- {var_se:.4f} nm^2")
print(f"one-wall variance scatter: seen {wall_var.std():.4f} nm^2")
print(f"one-wall variance scatter: predicted {var_scatter:.4f} nm^2")
print(f"variance lost by mean removal: seen {mean_square:.4f} nm^2")
print(f"variance lost by mean removal: predicted {lam[0]/N:.4f} nm^2")

# Correlation length from the lag u = Lc
p = int(round(Lc / d))
wall_cov = np.mean(walls * np.roll(walls, -p, axis=1), axis=1)
r_exact = np.exp(-p * d / Lc)
length_seen = -p * d / np.log(wall_cov.mean() / wall_var.mean())
theta = 2 * np.pi * np.arange(N) / N
r_scatter = np.sqrt(2 * np.sum((lam * (np.cos(theta * p) - r_exact))**2)) / N / sigma**2
length_scatter = Lc**2 / (p * d * r_exact) * r_scatter
length_se = length_scatter / np.sqrt(M)
assert abs(length_seen - Lc) < 5 * length_se
batches = -p * d / np.log(wall_cov.reshape(40, -1).mean(1) / wall_var.reshape(40, -1).mean(1))
batch_predicted = length_scatter / np.sqrt(M // 40)
assert abs(batches.std(ddof=1) / batch_predicted - 1) < 0.5
print(f"{M} walls: correlation length {length_seen:.3f} +- {length_se:.3f} nm")
print(f"Lc scatter, 100-wall batches: seen {batches.std(ddof=1):.3f} nm")
print(f"Lc scatter, 100-wall batches: predicted {batch_predicted:.3f} nm")

# Power in the radiation band, unweighted by radiation angle
K_half = 2 * np.pi * np.fft.rfftfreq(N, d)
band = (K_half >= K_low) & (K_half <= K_high)
band_power = (np.abs(np.fft.rfft(walls, axis=1)[:, band])**2).sum(axis=1) / N
lam_band = lam[:N // 2 + 1][band]
band_scatter = np.sqrt(np.sum(lam_band**2)) / lam_band.sum()
band_ratio = band_power.mean() / (spectrum(K_half[band], Lc, sigma).sum() / d)
assert abs(band_ratio - 1) < 5 * band_scatter / np.sqrt(M) + 0.002
seen_scatter = band_power.std() / band_power.mean()
assert abs(seen_scatter / band_scatter - 1) < 0.08
print(f"Fourier modes in radiation band: {band.sum()}")
print(f"band power, ensemble/continuous: {band_ratio:.4f}")
print(f"one-wall band-power scatter: seen {seen_scatter:.4f}, predicted {band_scatter:.4f}")

# Grid slope grows as the step shrinks
slopes = []
for step, sample in ((d, walls), (d / 4, None)):
    if sample is None:
        fine_lam = periodic_filter(N, step, Lc, sigma)
        sample = make_walls(fine_lam, rng.standard_normal((500, N)))
    slope = np.sqrt(np.mean((np.roll(sample, -1, axis=1) - sample)**2)) / step
    assert abs(slope / (sigma * np.sqrt(2 * (1 - np.exp(-step / Lc))) / step) - 1) < 0.01
    slopes.append(slope)
    print(f"rms grid slope at step {step:.2f} nm: {slope:.4f}")
assert abs(slopes[1] / slopes[0] - 2) < 0.1

# Neglected effect 1: roughness that also varies over the wall height
L_vert = 50.0
q = L_vert / height
height_factor = 2 * q * (1 - q * (1 - np.exp(-1 / q)))
y = (np.arange(800) + 0.5) * height / 800
height_mean = np.exp(-np.abs(np.subtract.outer(y, y)) / L_vert).mean()
assert abs(height_factor / height_mean - 1) < 1e-4
print(f"height {height:.0f} nm, vertical correlation length {L_vert:.0f} nm")
print(f"height-averaged roughness power factor: {height_factor:.4f}")

# Neglected effect 2: correlation between the two walls of the guide
first, other = walls[:M // 2], walls[M // 2:]
for rho in (0.0, 0.5, -0.5):
    second = rho * first + np.sqrt(1 - rho**2) * other
    width_rms = np.sqrt(np.mean((first - second)**2))
    assert abs(width_rms / (sigma * np.sqrt(2 * (1 - rho))) - 1) < 0.02
    print(f"rms width change, wall correlation {rho:+.1f}: {width_rms:.3f} nm")

# Neglected effect 3: Gaussian smoothing of the edge by the process
smooth = 5.0
t = smooth / Lc
smooth_var = np.exp(t**2) * erfc(t)
integral = quad(lambda x: 2 / np.pi * np.exp(-(t * x)**2) / (1 + x**2), 0, np.inf, limit=200)[0]
assert abs(integral - smooth_var) < 1e-7
print(f"edge smoothing {smooth:.0f} nm: variance factor {smooth_var:.4f}")
print(f"edge smoothing: spectrum factor at band top {np.exp(-(K_high*smooth)**2):.4f}")

print("checks complete")
```

Output:

```
rms height sigma = 2.0 nm
correlation length Lc = 50.0 nm
step d = 5.0 nm, points N = 1024, period L = 5120 nm
one-step correlation a = 0.904837
filter lam at K=0: 80.0667 nm^2
filter lam at Nyquist: 0.1998 nm^2
wavelength 1550 nm, n_eff 2.4, n_clad 1.44
radiation band K = 3.892 to 15.566 rad/um
backscatter K = 19.458 rad/um
folded/continuous spectrum, band bottom: 1.00086
folded/continuous spectrum, band top: 1.00134
folded/continuous spectrum, backscatter: 1.00162
unfolded filter: variance fraction 0.97974
unfolded, rescaled: long-wave spectrum x 1.02068
unfolded: Lc from one-step lag = 65.00 nm
short cell: N = 64, L = 320 nm, L/Lc = 6.40
short cell variance/sigma^2 without tanh: 1.003329
correlation at L/2, target: 0.04076
correlation at L/2, periodic: 0.08139
correlation at L/2, open filter: 0.04076
end-to-end correlation, target: 0.00184
end-to-end correlation, periodic: 0.90517
open filter: points kept 33, error below 1e-12: True
60000 short walls: correlation at L/2 0.0809 +- 0.0023
60000 short walls: end-to-end correlation 0.9103
guard for error 1e-03: 345.4 nm, largest kept 9.12e-04
4000 walls: variance 3.9856 +- 0.0089 nm^2
one-wall variance scatter: seen 0.5671 nm^2
one-wall variance scatter: predicted 0.5599 nm^2
variance lost by mean removal: seen 0.0775 nm^2
variance lost by mean removal: predicted 0.0782 nm^2
4000 walls: correlation length 49.981 +- 0.164 nm
Lc scatter, 100-wall batches: seen 1.006 nm
Lc scatter, 100-wall batches: predicted 1.038 nm
Fourier modes in radiation band: 9
band power, ensemble/continuous: 0.9956
one-wall band-power scatter: seen 0.3381, predicted 0.3357
rms grid slope at step 5.00 nm: 0.1744
rms grid slope at step 1.25 nm: 0.3555
height 220 nm, vertical correlation length 50 nm
height-averaged roughness power factor: 0.3525
rms width change, wall correlation +0.0: 2.823 nm
rms width change, wall correlation +0.5: 1.997 nm
rms width change, wall correlation -0.5: 3.456 nm
edge smoothing 5 nm: variance factor 0.8965
edge smoothing: spectrum factor at band top 0.9940
checks complete
```
